# The Static Bethe-Salpeter Hamiltonian and Its Singlet and Triplet Kernels: test program

```python
"""Static-screening Bethe-Salpeter equation (BSE) and its spin adaptation.

Result under test, for a closed shell and real spatial orbitals:
  A[ia,jb] = (e_a-e_i) delta + s (ia|v|jb) - (ij|W|ab)
  B[ia,jb] =                   s (ia|v|jb) - (ib|W|ja)
with s = 2 for singlets and s = 0 for triplets. Excitation energies are the
positive eigenvalues of [[A,B],[-B,-A]]; Tamm-Dancoff (TDA) keeps A only.
i,j: occupied; a,b: empty; v: bare interaction; W: static RPA interaction.
Example: water, 6-31G, Hartree-Fock plus one-shot diagonal COHSEX energies.
Their Coulomb hole is a sum over the 13 orbitals, which equals the usual local
form only in a complete basis.
Internal units are atomic units; printed energies are in eV.
"""
from functools import reduce
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from pyscf import gto, scf, ao2mo

EV = physical_constants["Hartree energy in eV"][0]


def bse_blocks(energy, bare, screened, nocc, s):
    """Resonant and coupling blocks for spin factor s."""
    o, u = slice(0, nocc), slice(nocc, None)
    gaps = (energy[None, u] - energy[o, None]).ravel()
    size = gaps.size
    exchange = bare[o, u, o, u].reshape(size, size)
    direct = screened[o, o, u, u].transpose(0, 2, 1, 3).reshape(size, size)
    cross = screened[o, u, o, u].transpose(0, 3, 2, 1).reshape(size, size)
    return np.diag(gaps) + s * exchange - direct, s * exchange - cross


def full_matrix(A, B):
    return np.block([[A, B], [-B, -A]])


# --- Pair propagator: frequency quadrature against its pole formula ---
eta, omega = 0.2, 0.37
level = np.array([-0.9, -0.5, 0.3, 0.8])
filled = np.array([1, 1, 0, 0])
count = 4000
angle = -np.pi / 2 + np.pi * (np.arange(count) + 0.5) / count
freq = np.tan(angle)
weight = np.pi / count / np.cos(angle) ** 2


def green(p, x):
    return 1 / (x - level[p] + 1j * eta * (1 - 2 * filled[p]))


for p in range(4):
    for q in range(4):
        numeric = -1j / (2 * np.pi) * np.sum(
            weight * green(p, freq + omega) * green(q, freq))
        df = filled[q] - filled[p]
        formula = df / (omega - level[p] + level[q] + 2j * eta * df) if df else 0
        assert abs(numeric - formula) < 1e-8

# --- Hartree-Fock orbitals and bare integrals of water ---
bond, bond_angle = 0.96, 104.5
mol = gto.M(atom=f"O; H 1 {bond}; H 1 {bond} 2 {bond_angle}",
            basis="6-31g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
C, eps = mf.mo_coeff, mf.mo_energy
n, nocc = len(eps), mol.nelectron // 2
H, L = nocc - 1, nocc
o, u = slice(0, nocc), slice(nocc, None)
v = ao2mo.restore(1, ao2mo.kernel(mol, C), n)
dip = np.einsum("xmn,mp,nq->xpq", mol.intor("int1e_r"), C, C)

# --- Static RPA interaction ---
d = (eps[None, u] - eps[o, None]).ravel()
nov = d.size
vph = v[o, u, o, u].reshape(nov, nov)
vall = v[:, :, o, u].reshape(n * n, nov)
Wp = -4 * vall @ np.linalg.solve(np.diag(d) + 4 * vph, vall.T)
Wp = Wp.reshape(n, n, n, n)
W = v + Wp

# Nonlinear Hartree response to a small test charge shaped like the HOMO density
rho_ref = np.diag((np.arange(n) < nocc).astype(float))


def hartree_potential(strength):
    source = strength * v[:, :, H, H]
    total = source.copy()
    for _ in range(150):
        orb = np.linalg.eigh(np.diag(eps) + total)[1][:, :nocc]
        induced = 2 * np.einsum("pqrs,rs->pq", v, orb @ orb.T - rho_ref)
        total = 0.7 * total + 0.3 * (source + induced)
    assert np.max(np.abs(source + induced - total)) < 1e-10
    return total


lam = 1e-3
screened_fd = (hartree_potential(lam) - hartree_potential(-lam)) / (2 * lam)
assert np.max(np.abs(screened_fd - W[:, :, H, H])) < 1e-5

# --- COHSEX energies, checked against the sum over screening modes ---
diagonal_wp = np.einsum("pqqp->pq", Wp)
shift = 0.5 * diagonal_wp[:, u].sum(1) - 0.5 * diagonal_wp[:, o].sum(1)
qp = eps + shift
root = np.sqrt(d)
om2, modes = np.linalg.eigh(
    root[:, None] * (np.diag(d) + 4 * vph) * root[None, :])
om = np.sqrt(om2)
coupling = (vall @ (root[:, None] * modes / np.sqrt(om))).reshape(n, n, nov)
side = np.where(np.arange(n) < nocc, 1.0, -1.0)


def correlation(p, scale):
    """GW correlation self-energy; scale=0 removes orbital-energy differences."""
    denominator = scale * (eps[p] - eps)[:, None] + side[:, None] * om
    return 2 * np.sum(coupling[p] ** 2 / denominator)


assert max(abs(correlation(p, 0.0) - shift[p]) for p in range(n)) < 1e-9

# --- BSE matrices ---
As, Bs = bse_blocks(qp, v, W, nocc, 2)
At, Bt = bse_blocks(qp, v, W, nocc, 0)

# --- Real-time spin-orbital dynamics after a charge kick and a spin kick ---
v_map = v.reshape(n * n, n * n).astype(complex)
w_map = W.transpose(0, 3, 1, 2).reshape(n * n, n * n).astype(complex)
rho0 = np.kron(np.eye(2), rho_ref).astype(complex)
h0 = np.kron(np.eye(2), np.diag(qp))
D = dip.sum(0)
charge_op = np.kron(np.eye(2), D)
spin_op = np.kron(np.array([[0, 1], [1, 0]]), D)


def velocity(rho):
    delta = (rho - rho0).reshape(2, n, 2, n).transpose(1, 3, 0, 2)
    delta = delta.reshape(n * n, 4)
    field = -w_map @ delta
    hartree = v_map @ (delta[:, 0] + delta[:, 3])
    field[:, 0] += hartree
    field[:, 3] += hartree
    field = field.reshape(n, n, 2, 2).transpose(2, 0, 3, 1)
    ham = h0 + field.reshape(2 * n, 2 * n)
    return -1j * (ham @ rho - rho @ ham)


dt, interval, samples = 0.005, 2.0, 4


def propagate(operator, kick):
    turn = expm(-1j * kick * operator)
    rho = turn @ rho0 @ turn.conj().T
    signal = []
    for _ in range(samples):
        for _ in range(round(interval / dt)):
            k1 = velocity(rho)
            k2 = velocity(rho + dt / 2 * k1)
            k3 = velocity(rho + dt / 2 * k2)
            k4 = velocity(rho + dt * k3)
            rho = rho + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        signal.append([np.trace(charge_op @ (rho - rho0)).real,
                       np.trace(spin_op @ (rho - rho0)).real])
    return np.array(signal)


def predicted_signal(A, B):
    dph = D[o, u].ravel()
    state = np.concatenate([-1j * dph, 1j * dph])
    step = expm(-1j * interval * full_matrix(A, B))
    result = []
    for _ in range(samples):
        state = step @ state
        result.append(2 * dph @ (state[:nov] + state[nov:]))
    return np.array(result).real


kick = 1e-3
charge_run = (propagate(charge_op, kick) - propagate(charge_op, -kick)) / (2 * kick)
spin_run = (propagate(spin_op, kick) - propagate(spin_op, -kick)) / (2 * kick)
charge_theory, spin_theory = predicted_signal(As, Bs), predicted_signal(At, Bt)
charge_error = np.max(np.abs(charge_run[:, 0] - charge_theory))
spin_error = np.max(np.abs(spin_run[:, 1] - spin_theory))
kernel_contrast = np.max(np.abs(charge_theory - spin_theory))
# The tolerance covers cubic kick terms and the time-step error.
assert charge_error < 2e-4 and spin_error < 2e-4
assert kernel_contrast > 1e-2
assert np.max(np.abs(spin_run[:, 0])) < 1e-7

# --- Fock-space check with two occupied and two empty orbitals, W=v ---
pick = [H - 1, H, L, L + 1]
v4, e4 = v[np.ix_(pick, pick, pick, pick)], eps[pick]
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
ann = [reduce(np.kron, [parity] * k + [lower] + [np.eye(2)] * (7 - k))
       for k in range(8)]  # index 2*orbital+spin
E = np.array([[sum(ann[2*p+s].T @ ann[2*q+s] for s in (0, 1))
               for q in range(4)] for p in range(4)])
one = np.diag(e4) - 2 * np.einsum("pqii->pq", v4[:, :, :2, :2])
one += np.einsum("piiq->pq", v4[:, :2, :2, :])
one -= 0.5 * np.einsum("pqqs->ps", v4)
ham = np.einsum("pq,pqxy->xy", one, E)
for p in range(4):
    for q in range(4):
        ham += 0.5 * E[p, q] @ np.einsum("rs,rsxy->xy", v4[p, q], E)
plus = sum(ann[2*p].T @ ann[2*p+1] for p in range(4))
sz = 0.5 * sum(ann[2*p].T @ ann[2*p] - ann[2*p+1].T @ ann[2*p+1]
               for p in range(4))
spin2 = plus.T @ plus + sz @ (sz + np.eye(256))
ref = np.zeros(256)
ref[0] = 1.0
for k in range(4):
    ref = ann[k].T @ ref
reference_energy = ref @ ham @ ref


def pair_states(kind):
    states = []
    for i in (0, 1):
        for a in (2, 3):
            up = ann[2*a].T @ ann[2*i] @ ref
            down = ann[2*a+1].T @ ann[2*i+1] @ ref
            choices = {"sum": (up + down) / np.sqrt(2),
                       "difference": (up - down) / np.sqrt(2),
                       "flip up": ann[2*a].T @ ann[2*i+1] @ ref,
                       "flip down": ann[2*a+1].T @ ann[2*i] @ ref}
            states.append(choices[kind])
    return np.array(states).T


spin_values = {}
for kind, factor, expected in (("sum", 2, 0), ("difference", 0, 2),
                               ("flip up", 0, 2), ("flip down", 0, 2)):
    S = pair_states(kind)
    matrix = S.T @ ham @ S - reference_energy * np.eye(4)
    assert np.max(np.abs(matrix - bse_blocks(e4, v4, v4, 2, factor)[0])) < 1e-8
    assert np.max(np.abs(spin2 @ S - expected * S)) < 1e-10
    spin_values[kind] = S[:, 0] @ spin2 @ S[:, 0]

# --- Excitation energies and their decomposition ---
Es, Xs = np.linalg.eigh(As)
Et, Xt = np.linalg.eigh(At)
assert np.linalg.eigvalsh(vph)[0] > -1e-10
assert np.all(Es >= Et - 1e-10)


def full_energies(A, B):
    assert np.linalg.eigvalsh(A + B)[0] > 0
    assert np.linalg.eigvalsh(A - B)[0] > 0
    values = np.linalg.eigvals(full_matrix(A, B))
    assert np.max(np.abs(values.imag)) < 1e-7
    return np.sort(values.real)[nov:]


Fs, Ft = full_energies(As, Bs), full_energies(At, Bt)
qpgaps = (qp[None, u] - qp[o, None]).ravel()
direct = np.diag(qpgaps) - At
pair = H * (n - nocc)


def parts(x, factor):
    return x @ (qpgaps * x), factor * x @ vph @ x, -x @ direct @ x


ps, pt = parts(Xs[:, 0], 2), parts(Xt[:, 0], 0)
amplitude = np.sqrt(2) * dip[:, o, u].reshape(3, nov) @ Xs[:, 0]
strength = 2 / 3 * Es[0] * amplitude @ amplitude
bare_s = np.linalg.eigvalsh(bse_blocks(eps, v, v, nocc, 2)[0])[0]
bare_t = np.linalg.eigvalsh(bse_blocks(eps, v, v, nocc, 0)[0])[0]


def show(label, value):
    print(f"{label}: {value * EV:.3f} eV")


print(f"O-H distance: {bond:.2f} angstrom")
print(f"H-O-H angle: {bond_angle:.1f} degrees")
print(f"Spatial orbitals, occupied, pairs: {n}, {nocc}, {nov}")
show("Hartree-Fock HOMO energy", eps[H])
show("Hartree-Fock LUMO energy", eps[L])
show("Hartree-Fock gap", eps[L] - eps[H])
show("COHSEX HOMO shift", shift[H])
show("COHSEX LUMO shift", shift[L])
show("Dynamic GW HOMO correlation at HF energy", correlation(H, 1))
show("Dynamic GW LUMO correlation at HF energy", correlation(L, 1))
show("COHSEX HOMO energy", qp[H])
show("COHSEX LUMO energy", qp[L])
show("COHSEX gap", qp[L] - qp[H])
show("HOMO-LUMO bare direct integral", v[H, H, L, L])
show("HOMO-LUMO screened direct integral W", W[H, H, L, L])
show("HOMO-LUMO exchange integral v", v[H, L, H, L])
show("One-pair singlet energy", As[pair, pair])
show("One-pair triplet energy", At[pair, pair])
show("Lowest TDA singlet", Es[0])
show("Lowest TDA triplet", Et[0])
show("TDA singlet-triplet splitting", Es[0] - Et[0])
for name, values in (("Singlet", ps), ("Triplet", pt)):
    for label, value in zip(("pair-energy", "exchange", "direct"), values):
        show(f"{name} mean {label} part", value)
print(f"Singlet HOMO-LUMO weight: {Xs[pair, 0]**2:.4f} (dimensionless)")
print(f"Triplet HOMO-LUMO weight: {Xt[pair, 0]**2:.4f} (dimensionless)")
print(f"Lowest singlet oscillator strength: {strength:.4f} (dimensionless)")
show("Lowest full-BSE singlet", Fs[0])
show("Lowest full-BSE triplet", Ft[0])
show("TDA singlet binding relative to COHSEX gap", qp[L] - qp[H] - Es[0])
show("TDA triplet binding relative to COHSEX gap", qp[L] - qp[H] - Et[0])
show("Lowest RPA screening energy", om[0])
show("Bare-interaction HF TDA singlet", bare_s)
show("Bare-interaction HF TDA triplet", bare_t)
for kind, value in spin_values.items():
    print(f"S squared, {kind} state: {abs(value):.1f} hbar^2")
print(f"Charge-kick maximum signal error: {charge_error:.1e} atomic units")
print(f"Spin-kick maximum signal error: {spin_error:.1e} atomic units")
print(f"Charge/spin signal contrast: {kernel_contrast:.3f} atomic units")
print("verified")
```

It prints:

```
O-H distance: 0.96 angstrom
H-O-H angle: 104.5 degrees
Spatial orbitals, occupied, pairs: 13, 5, 40
Hartree-Fock HOMO energy: -13.639 eV
Hartree-Fock LUMO energy: 5.527 eV
Hartree-Fock gap: 19.167 eV
COHSEX HOMO shift: 1.259 eV
COHSEX LUMO shift: -0.153 eV
Dynamic GW HOMO correlation at HF energy: 1.666 eV
Dynamic GW LUMO correlation at HF energy: -0.192 eV
COHSEX HOMO energy: -12.380 eV
COHSEX LUMO energy: 5.374 eV
COHSEX gap: 17.755 eV
HOMO-LUMO bare direct integral: 10.073 eV
HOMO-LUMO screened direct integral W: 9.343 eV
HOMO-LUMO exchange integral v: 0.347 eV
One-pair singlet energy: 9.106 eV
One-pair triplet energy: 8.411 eV
Lowest TDA singlet: 9.002 eV
Lowest TDA triplet: 8.149 eV
TDA singlet-triplet splitting: 0.853 eV
Singlet mean pair-energy part: 17.869 eV
Singlet mean exchange part: 0.793 eV
Singlet mean direct part: -9.660 eV
Triplet mean pair-energy part: 18.051 eV
Triplet mean exchange part: 0.000 eV
Triplet mean direct part: -9.902 eV
Singlet HOMO-LUMO weight: 0.9959 (dimensionless)
Triplet HOMO-LUMO weight: 0.9900 (dimensionless)
Lowest singlet oscillator strength: 0.0143 (dimensionless)
Lowest full-BSE singlet: 8.979 eV
Lowest full-BSE triplet: 8.122 eV
TDA singlet binding relative to COHSEX gap: 8.752 eV
TDA triplet binding relative to COHSEX gap: 9.606 eV
Lowest RPA screening energy: 19.789 eV
Bare-interaction HF TDA singlet: 9.395 eV
Bare-interaction HF TDA triplet: 8.434 eV
S squared, sum state: 0.0 hbar^2
S squared, difference state: 2.0 hbar^2
S squared, flip up state: 2.0 hbar^2
S squared, flip down state: 2.0 hbar^2
Charge-kick maximum signal error: 5.9e-06 atomic units
Spin-kick maximum signal error: 1.6e-05 atomic units
Charge/spin signal contrast: 3.196 atomic units
verified
```
